**Octupole interaction of tetrahedral molecules**

The program tests $U=-O_AO_Bg/(4\pi\varepsilon_0R^7)$, where $O$ is the integral of charge density times $xyz$ in the molecular cube axes, $R$ is the distance between centres and $g$ is the orientation factor. It asserts that arbitrary charges copied by the twelve tetrahedral rotations have no dipole or traceless quadrupole, and that their third moment has the predicted one-parameter form. The energy formula is compared with explicit Coulomb sums for random orientations, and further assertions cover the next corrections, the rotational averages, the weak-coupling thermal energy and the return of an $R^{-3}$ law when one bond is stretched. For TiCl₄ at a chosen bond length of 2.20 Å, density-fitted Hartree–Fock in the def2-SVP basis gives $O=-4.86\,e a_0^3$, with dipole and quadrupole zero to numerical precision. This octupole is far from converged in the basis: at the same geometry Hartree–Fock gives $-2.60\,e a_0^3$ in def2-TZVP and $+0.28\,e a_0^3$ in def2-SVPD, so even its sign is unsettled. The odd part of the potential of the full density at 20 Å is asserted to match the octupole formula within 2%; the output shows agreement to about 0.04%. With the def2-SVP octupole, the formula gives a vertex-to-face energy of $-1.91\times10^{-23}$ J at 10 Å; this scales as $O^2$, so it illustrates the formula and is not a reliable value for TiCl₄. In a five-charge model with the same octupole, the local exponent rises from 6.892 at 8 Å to 6.9995 at 100 Å.

## Check in Python

```python
# RESULT UNDER TEST: a tetrahedral charge density has no dipole and no traceless
# quadrupole. Two such neutral molecules interact at leading permanent order by
#     U = -O_A O_B g / (4 pi epsilon_0 R^7),
# O = integral of charge density times x*y*z in the cube axes of the molecule,
# R = distance between centres, n = unit vector from A to B, and g = a factor
# fixed by the two orientations. Molecular work uses atomic units; pair energies
# are in SI. "Vertex" means a corner of the tetrahedron (a chlorine atom).
import os
# One core is available; this must precede the import of numerical libraries.
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
from itertools import permutations
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, lib

lib.num_threads(1)
mp.mp.dps = 60
rng = np.random.default_rng(12)
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
angstrom = const.angstrom
coulomb_constant = 1 / (4 * np.pi * const.epsilon_0)

unit_octupole = np.zeros((3, 3, 3))
for axes in permutations(range(3)):
    unit_octupole[axes] = 1.0
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
diagonal = np.ones(3) / np.sqrt(3)


def moments(charges, points):
    first = np.einsum("p,pi->i", charges, points)
    second = np.einsum("p,pi,pj->ij", charges, points, points)
    third = np.einsum("p,pi,pj,pk->ijk", charges, points, points, points)
    return first, second, third


def traceless(second):
    return second - np.eye(3) * np.trace(second) / 3


# Symmetry test: arbitrary charges copied by the twelve tetrahedral rotations.
twofold = [np.diag(s) for s in ([1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1])]
cyclic = np.array([[0, 1, 0], [0, 0, 1], [1, 0, 0]])
rotations = [a @ np.linalg.matrix_power(cyclic, k) for a in twofold for k in range(3)]
seed_points = rng.normal(size=(5, 3))
seed_charges = rng.normal(size=5)
cloud = np.concatenate([seed_points @ rotation.T for rotation in rotations])
first, second, third = moments(np.tile(seed_charges, 12), cloud)
assert np.allclose(first, 0, atol=1e-11)
assert np.allclose(traceless(second), 0, atol=1e-11)
assert abs(third[0, 1, 2]) > 1e-3
assert np.allclose(third, third[0, 1, 2] * unit_octupole, atol=1e-10)


def rotate_octupole(matrices):
    return np.einsum("nia,njb,nkc,abc->nijk", matrices, matrices, matrices,
                     unit_octupole, optimize=True)


def orientation_factor(tensors_a, tensors_b, direction):
    """Derived factor g for every pair from two lists of unit octupoles."""
    parts = []
    for tensors in (tensors_a, tensors_b):
        hessian = tensors @ direction
        gradient = hessian @ direction / 2
        value = gradient @ direction / 3
        parts.append((value, gradient, hessian.reshape(-1, 9), tensors.reshape(-1, 27)))
    a, b = parts
    return (10395 * np.outer(a[0], b[0]) - 945 * a[1] @ b[1].T
            + 52.5 * a[2] @ b[2].T - 2.5 * a[3] @ b[3].T)


def direct_energy(charges, points_a, points_b, distance, direction):
    """Explicit Coulomb sum, without the factor 1/(4 pi epsilon_0)."""
    total = mp.mpf(0)
    for charge_a, a in zip(charges, points_a):
        for charge_b, b in zip(charges, points_b):
            squared = mp.mpf(0)
            for k in range(3):
                gap = (mp.mpf(distance) * mp.mpf(float(direction[k]))
                       + mp.mpf(float(b[k])) - mp.mpf(float(a[k])))
                squared += gap * gap
            total += mp.mpf(float(charge_a)) * mp.mpf(float(charge_b)) / mp.sqrt(squared)
    return total


def local_exponent(charges, points_a, points_b, distance, direction):
    step = mp.mpf("1.0001")
    near = direct_energy(charges, points_a, points_b, distance / step, direction)
    far = direct_energy(charges, points_a, points_b, distance * step, direction)
    return float(-mp.log(abs(far / near)) / (2 * mp.log(step)))


# Interaction test: point-charge tetrahedra with unit bond and arbitrary rotations.
model_points = np.vstack([np.zeros(3), corners])
model_charges = np.array([-4.0, 1.0, 1.0, 1.0, 1.0])
model_octupole = moments(model_charges, model_points)[2][0, 1, 2]
for trial in range(4):
    pair = Rotation.random(2, random_state=trial + 20).as_matrix()
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    tensors = rotate_octupole(pair)
    factor = orientation_factor(tensors[:1], tensors[1:], direction)[0, 0]
    distance = 1e5
    summed = direct_energy(model_charges, model_points @ pair[0].T,
                           model_points @ pair[1].T, distance, direction)
    scaled = float(summed * mp.mpf(distance)**7) / model_octupole**2
    # The first omitted term is smaller by about bond length / distance.
    assert abs(scaled + factor) < 0.02, (scaled, factor)

single = unit_octupole[None]
factor_diagonal = orientation_factor(single, single, diagonal)[0, 0]
factor_cube = orientation_factor(single, single, np.array([1.0, 0.0, 0.0]))[0, 0]
for direction, factor in ((diagonal, factor_diagonal),
                          (np.array([1.0, 0.0, 0.0]), factor_cube)):
    summed = direct_energy(model_charges, model_points, model_points, 1e4, direction)
    assert abs(float(summed * mp.mpf(10)**28) / model_octupole**2 + factor) < 1e-3
x, y, z = direction = np.array([2.0, 3.0, 6.0]) / 7
parallel_formula = (10395 * (x*y*z)**2
                    - 945 * ((x*y)**2 + (y*z)**2 + (z*x)**2) + 90)
summed = direct_energy(model_charges, model_points, model_points, 1e4, direction)
assert abs(float(summed * mp.mpf(10)**28) / model_octupole**2 + parallel_formula) < 1e-3


def relative_correction(orientation_sign, distance):
    summed = direct_energy(model_charges, model_points,
                           orientation_sign * model_points, distance, diagonal)
    leading = -orientation_sign * factor_diagonal * model_octupole**2
    return float(summed * mp.mpf(distance)**7) / leading - 1


# Relative to the R^-7 term, doubling R divides an R^-9 correction by four and
# an R^-8 correction by two.
parallel_ratio = relative_correction(1, 200.0) / relative_correction(1, 400.0)
inverted_ratio = relative_correction(-1, 1000.0) / relative_correction(-1, 2000.0)
assert abs(parallel_ratio - 4) < 0.05
assert abs(inverted_ratio - 2) < 0.05

# Rotational averages by product quadrature, exact for the degrees in g and g^2.
nodes, node_weights = np.polynomial.legendre.leggauss(4)
angles = np.arange(8) * 2 * np.pi / 8
euler = [(a, np.arccos(u), c) for a in angles for u in nodes for c in angles]
weights = np.array([w / 128 for a in angles for w in node_weights for c in angles])
averaging_tensors = rotate_octupole(Rotation.from_euler("ZYZ", euler).as_matrix())
factors = orientation_factor(averaging_tensors, averaging_tensors, diagonal)
mean_factor = weights @ factors @ weights
mean_square = weights @ factors**2 @ weights
assert abs(mean_factor) < 1e-8
assert abs(mean_square - 29700 / 7) < 1e-6
weak_coupling = 1e-5
reduced_energy = -weak_coupling * factors
boltzmann = np.exp(-reduced_energy)
thermal_mean = ((weights @ (reduced_energy * boltzmann) @ weights)
                / (weights @ boltzmann @ weights))
assert abs(thermal_mean / (-weak_coupling**2 * 29700 / 7) - 1) < 0.01

# One stretched bond breaks the symmetry and restores a dipole.
stretched_points = model_points.copy()
stretched_points[1] *= 1.01
stretched_exponent = local_exponent(model_charges, stretched_points,
                                    stretched_points, 1e6, diagonal)
assert abs(stretched_exponent - 3) < 1e-3

print("Point-charge and symmetry model:")
print(f"g, parallel along threefold axis: {factor_diagonal:.3f} (no unit)")
print(f"g, parallel along cube axis: {factor_cube:.3f} (no unit)")
print(f"Rotational mean of g: {abs(mean_factor):.1e} (magnitude, no unit)")
print(f"Rotational mean of g^2: {mean_square:.3f} (no unit)")
print(f"Correction ratio on doubling R, parallel: {parallel_ratio:.4f} (no unit)")
print(f"Correction ratio on doubling R, inverted: {inverted_ratio:.4f} (no unit)")
print(f"Far exponent with one bond stretched 1%: {stretched_exponent:.5f} (no unit)",
      flush=True)

# Electronic structure of titanium tetrachloride, with no symmetry imposed.
bond = 2.20  # chosen Ti-Cl distance in angstrom
bond_bohr = bond * angstrom / bohr
atoms = [("Ti", (0.0, 0.0, 0.0))] + [("Cl", tuple(p)) for p in corners * bond_bohr]
molecule = gto.M(atom=atoms, unit="Bohr", basis="def2-svp", verbose=0)
field = scf.RHF(molecule).density_fit()
field.chkfile = None
field.conv_tol = 1e-9
energy = field.kernel()
assert field.converged
density = field.make_rdm1()

nuclear_charges = molecule.atom_charges()
nuclear_points = molecule.atom_coords()
first, second, third = moments(nuclear_charges, nuclear_points)
size = molecule.nao_nr()
first = first - np.einsum("aij,ji->a", molecule.intor("int1e_r"), density)
second = second - np.einsum("aij,ji->a", molecule.intor("int1e_rr"),
                            density).reshape(3, 3)
third_integrals = molecule.intor("int1e_rrr", comp=27).reshape(27, size, size)
third = third - np.einsum("aij,ji->a", third_integrals, density).reshape(3, 3, 3)
octupole_au = third[0, 1, 2]
dipole_size = np.linalg.norm(first)
quadrupole_size = np.abs(traceless(second)).max()
assert dipole_size < 1e-4 and quadrupole_size < 1e-3
assert abs(octupole_au) > 0.1
assert np.allclose(third, octupole_au * unit_octupole, atol=5e-3)


def density_potential(point):
    nuclear = np.sum(nuclear_charges / np.linalg.norm(nuclear_points - point, axis=1))
    with molecule.with_rinv_origin(point):
        electronic = np.einsum("ij,ji->", molecule.intor("int1e_rinv"), density)
    return nuclear - electronic


probe_angstrom = 20.0
probe = probe_angstrom * angstrom / bohr
volts = hartree / const.e
potential_vertex = density_potential(probe * diagonal) * volts
potential_face = density_potential(-probe * diagonal) * volts
potential_odd = (potential_vertex - potential_face) / 2
potential_formula = 15 * octupole_au * np.prod(diagonal) / probe**4 * volts
# The odd part removes even multipoles; the next odd one is of order seven.
assert abs(potential_odd / potential_formula - 1) < 0.02

# Pair energies from the computed octupole.
octupole = octupole_au * const.e * bohr**3
pair_distance = 10 * angstrom
energy_unit = coulomb_constant * octupole**2 / pair_distance**7
energy_vertex_face = -factor_diagonal * energy_unit
energy_vertex_vertex = factor_diagonal * energy_unit
energy_cube = -factor_cube * energy_unit
temperature = 300.0
thermal_energy = const.k * temperature
rms_energy = np.sqrt(mean_square) * energy_unit
averaged_energy = -rms_energy**2 / thermal_energy
assert abs(energy_vertex_face) < 0.3 * thermal_energy
to_molar = const.N_A / 1000

# Point charges that reproduce the computed octupole, in elementary charges.
corner_charge = octupole_au / (model_octupole * bond_bohr**3)
fitted_charges = corner_charge * model_charges
fitted_points = model_points * bond_bohr
assert np.isclose(moments(fitted_charges, fitted_points)[2][0, 1, 2], octupole_au)

print("Method: density-fitted Hartree-Fock, def2-SVP, TiCl4")
print(f"Chosen Ti-Cl bond length: {bond:.2f} angstrom")
print(f"Total energy: {energy:.5f} hartree")
print(f"Dipole magnitude: {dipole_size:.1e} e a0")
print(f"Largest traceless second moment: {quadrupole_size:.1e} e a0^2")
print(f"Trace of second moment: {np.trace(second):.3f} e a0^2")
print(f"Octupole O: {octupole_au:.4f} e a0^3")
print(f"Octupole O in SI: {octupole:.4e} C m^3")
print(f"Potential test distance: {probe_angstrom:.1f} angstrom")
print(f"Potential on vertex side: {potential_vertex:.4e} V")
print(f"Potential on face side: {potential_face:.4e} V")
print(f"Odd part of density potential: {potential_odd:.4e} V")
print(f"Octupole formula for potential: {potential_formula:.4e} V")
print(f"Pair distance: {pair_distance / angstrom:.1f} angstrom")
print(f"Vertex-to-face energy: {energy_vertex_face:.4e} J")
print(f"Vertex-to-face energy: {energy_vertex_face * to_molar:.4e} kJ/mol")
print(f"Vertex-to-vertex energy: {energy_vertex_vertex:.4e} J")
print(f"Parallel, cube-axis energy: {energy_cube:.4e} J")
print(f"Temperature: {temperature:.1f} K")
print(f"Thermal energy kB T: {thermal_energy:.4e} J")
print(f"Root-mean-square pair energy: {rms_energy:.4e} J")
print(f"Weak-coupling thermal mean energy: {averaged_energy:.4e} J")
print(f"Octupole-equivalent corner charge: {corner_charge:.5f} e")
print("Vertex-to-face point-charge comparison:")
print("R/angstrom  formula/J  direct sum/J  local exponent")
for distance_angstrom in (8.0, 10.0, 15.0, 20.0, 40.0, 100.0):
    distance = distance_angstrom * angstrom / bohr
    formula = (-factor_diagonal * coulomb_constant * octupole**2
               / (distance_angstrom * angstrom)**7)
    summed = float(direct_energy(fitted_charges, fitted_points, fitted_points,
                                 distance, diagonal)) * hartree
    exponent = local_exponent(fitted_charges, fitted_points, fitted_points,
                              distance, diagonal)
    print(f"{distance_angstrom:.0f}  {formula:.4e}  {summed:.4e}  {exponent:.4f}")
assert abs(exponent - 7) < 0.05
assert abs(summed / formula - 1) < 0.05
print("verified")
```

It prints:

```
Point-charge and symmetry model:
g, parallel along threefold axis: 160.000 (no unit)
g, parallel along cube axis: 90.000 (no unit)
Rotational mean of g: 4.2e-17 (magnitude, no unit)
Rotational mean of g^2: 4242.857 (no unit)
Correction ratio on doubling R, parallel: 4.0000 (no unit)
Correction ratio on doubling R, inverted: 2.0003 (no unit)
Far exponent with one bond stretched 1%: 3.00000 (no unit)
Method: density-fitted Hartree-Fock, def2-SVP, TiCl4
Chosen Ti-Cl bond length: 2.20 angstrom
Total energy: -2685.94741 hartree
Dipole magnitude: 1.2e-12 e a0
Largest traceless second moment: 2.4e-12 e a0^2
Trace of second moment: -157.406 e a0^2
Octupole O: -4.8593 e a0^3
Octupole O in SI: -1.1537e-49 C m^3
Potential test distance: 20.0 angstrom
Potential on vertex side: -1.8340e-04 V
Potential on face side: 1.9060e-04 V
Odd part of density potential: -1.8700e-04 V
Octupole formula for potential: -1.8708e-04 V
Pair distance: 10.0 angstrom
Vertex-to-face energy: -1.9140e-23 J
Vertex-to-face energy: -1.1526e-02 kJ/mol
Vertex-to-vertex energy: 1.9140e-23 J
Parallel, cube-axis energy: -1.0766e-23 J
Temperature: 300.0 K
Thermal energy kB T: 4.1419e-21 J
Root-mean-square pair energy: 7.7919e-24 J
Weak-coupling thermal mean energy: -1.4658e-26 J
Octupole-equivalent corner charge: -0.08785 e
Vertex-to-face point-charge comparison:
R/angstrom  formula/J  direct sum/J  local exponent
8  -9.1265e-23  -8.7211e-23  6.8918
10  -1.9140e-23  -1.8623e-23  6.9402
15  -1.1202e-24  -1.1072e-24  6.9761
20  -1.4953e-25  -1.4856e-25  6.9869
40  -1.1682e-27  -1.1663e-27  6.9968
100  -1.9140e-30  -1.9135e-30  6.9995
verified
```
